**Lecturer:** We start with a wrong attempt: its value of $D_s$ for the thick film is wrong. Two Ir/Fe/Co/Pt films have the same interfaces, with Ir below and Pt above, and magnetic thicknesses $t$ of 1.5 nm and 6 nm. Each is treated as one uniform magnetic layer, magnetised in plane by a field $B$ of 0.3 T. The interfacial Dzyaloshinskii–Moriya (DMI) constants of Ir/Fe and Co/Pt add up to $D_s$, and $D=D_s/t$. Light of wavelength 532 nm is backscattered at $\theta$ = 45° from the normal, with the field perpendicular to the plane of incidence. The made-up readings of $\Delta f=|f_{AS}|-|f_S|$ are 1.88 GHz (thin) and 0.567 GHz (thick).

## The wrong attempt

**Student:** The transferred wave number is $k=4\pi\sin\theta/\lambda$, here 16.7 rad/µm. DMI shifts the two lines oppositely, so

$$\Delta f=\frac{2\gamma D_s k}{\pi M_s t}.$$

With $\gamma=g\mu_B/\hbar$, an assumed $g$ of 2.1 and an assumed $M_s$ of 1.4 × 10⁶ A/m, the thick film gives $D_s$ = 2.43 × 10⁻¹² J/m. Done.

## The symptom

**Lecturer:** Now the thin film.

**Student:** 2.01 × 10⁻¹² J/m. But the interfaces are the same!

**Lecturer:** Then $t\,\Delta f$ should be the same too, if your formula holds. The faulty line is that formula: it assigns the whole splitting to DMI and ignores the unequal surface anisotropies.

**Student:** I object. My splitting reverses with the field. Isn't that DMI's signature?

**Lecturer:** Reversing field and magnetisation reverses the precession: $\omega\to-\omega$ in the linear equations at fixed $k$. Every frequency term odd in $k$ then changes sign, whatever its origin.

## The mended derivation

**Lecturer:** Let $z$ point from Ir to Pt, with $|z|<t/2$, magnetisation and field along $+y$, and $x$ along the transferred wave vector. Stokes scattering creates a magnon at $+k$; anti-Stokes scattering absorbs one at $-k$. Take $\partial_t\mathbf m=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}$, waves $e^{i(kx-\omega t)}$, $m_x=i\xi$, $m_z=\zeta$ and $w=\omega/\gamma$. We work to first order in $k$, in $D$ and in the surface anisotropies.

For uniform precession at $k=0$, $w\zeta=B\xi$ and $w\xi=(B+\mu_0M_s)\zeta$. The DMI energy density $D(m_z\partial_xm_x-m_x\partial_xm_z)$ replaces $w$ by $w+2Dk/M_s$, so $\omega$ shifts by $-2\gamma Dk/M_s$. That part of your formula stands.

**Student:** And how can anisotropy, which is even in $k$, do the same?

**Lecturer:** With help from the dipolar field. Uniform precession produces the usual $-M_sm_z$ along $z$ and, to first order in $k$, fields of two kinds. Those proportional to $|k|$ shift both lines equally and drop out of $\Delta f$. The others are $h_x=-ikzM_sm_z$ and $h_z=-ikzM_sm_x$. These two are odd in $z$, so they drive the profiles $\sqrt2\sin(n\pi z/t)$ with $n$ odd. The coupling is

$$Q_n=s_n\frac{2\sqrt2\,\mu_0M_skt}{n^2\pi^2},\qquad s_n=(-1)^{(n-1)/2}.$$

Surface energies $-Km_z^2$ per area, with $\Delta K=K_{\rm Co/Pt}-K_{\rm Ir/Fe}$, couple the same profiles to the uniform one:

$$\kappa_n=s_n\frac{2\sqrt2\,\Delta K}{M_st}.$$

Write $a_n=B+n^2J$, $b_n=a_n+\mu_0M_s$ and $J=2\pi^2A/(M_st^2)$, where $A$ is the exchange stiffness. Then

$$\begin{aligned}
w\zeta_0&=a_0\xi_0-Q_n\zeta_n, & w\xi_0&=b_0\zeta_0-\kappa_n\zeta_n+Q_n\xi_n,\\
w\zeta_n&=a_n\xi_n+Q_n\zeta_0, & w\xi_n&=b_n\zeta_n-\kappa_n\zeta_0-Q_n\xi_0.
\end{aligned}$$

The determinant contains one term odd in $k$, namely $-2w\kappa_nQ_n(a_n-a_0)$. Balancing it against $(a_0b_0-w^2)(a_nb_n-w^2)$ near $w^2=a_0b_0$ gives

$$\delta w_n=-\frac{\kappa_nQ_n(a_n-a_0)}{a_nb_n-a_0b_0}=-\frac{\kappa_nQ_n}{n^2J+\mu_0M_s+2B}.$$

**Student:** So the signs $s_n$ cancel, and the terms add?

**Lecturer:** Yes. Summing over odd $n$ and comparing with the DMI shift,

$$\Delta f=\frac{2\gamma k}{\pi M_s}\left(\frac{D_s}{t}+D_K\right),$$

$$D_K=\frac{\mu_0M_s\,\Delta K}{2(\mu_0M_s+2B)}\left(1-\frac{\tanh u}{u}\right),\qquad u=\frac t2\sqrt{\frac{(\mu_0M_s+2B)M_s}{2A}}.$$

## The size of the error

**Student:** Then I must subtract $tD_K$ from my $D_s$. I need $A$ and $\Delta K$.

**Lecturer:** Assume $A$ = 1.5 × 10⁻¹¹ J/m and $\Delta K$ = 8 × 10⁻⁴ J/m² for this model stack.

| $t$ (nm) | Wrong $D_s$ (J/m) | $tD_K$ (J/m) | Mended $D_s$ (J/m) | Error (%) |
|---|---|---|---|---|
| 1.5 | 2.01 × 10⁻¹² | 9.01 × 10⁻¹⁵ | 2.00 × 10⁻¹² | 0.45 |
| 6 | 2.43 × 10⁻¹² | 4.24 × 10⁻¹³ | 2.00 × 10⁻¹² | 21 |

**Student:** The films agree now. And if $\Delta K$ were negative?

**Lecturer:** Then $D_K$ would change sign, and for positive $D_s$ your formula would give too small a value.